The slope-squared growth term from constant speed along the surface normal

A solid film fills the region below the surface z = h(x,y,t). The surface is smooth, nearly flat and free of overhangs, so h has one value above each point of the base plane. New material is added so that every surface element advances along its own outward normal at the same constant speed v, whatever its position, tilt or curvature.

The Kardar-Parisi-Zhang equation for a growing surface is

∂h/∂t = ν∇²h + (λ/2)|∇h|² + η,

with height measured in a frame moving with the mean flat growth. Here ν describes smoothing and η noise. The growth rule above contains neither, so the problem concerns the middle term: where it comes from, what λ is, and how far it can be trusted. Lengths are in nm and times in minutes, since atomic units do not suit a film of this scale.

**(a) Find the exact rate ∂h/∂t at a fixed point of the base plane.**

Solution. Write ∇h for the horizontal gradient, and let

s = |∇h|, W = √(1 + s²).

The vector (−∇h, 1) is perpendicular to the surface, because a tangent step (dr, ∇h·dr) has scalar product −∇h·dr + ∇h·dr = 0 with it. Its length is W, and it points upward, out of the solid. The unit normal is therefore

n = (−∇h, 1)/W.

Follow a point that moves with velocity v n. Its horizontal and vertical velocities are

dr/dt = −v∇h/W, dz/dt = v/W.

The point stays on the surface, so z(t) = h(r(t),t) at all times. The chain rule gives

dz/dt = ∂h/∂t + ∇h·dr/dt.

Inserting the velocities,

v/W = ∂h/∂t − vs²/W,

∂h/∂t = v(1 + s²)/W = vW.

Hence

∂h/∂t = v√(1 + |∇h|²).

A tilted plane shows the geometry. If its tilt angle is θ, then W = 1/cos θ. Two parallel planes a normal distance v dt apart are separated vertically by v dt/cos θ, which is larger than v dt. A slope thus raises the vertical rate, and it does so equally for either direction of tilt.

**(b) Reduce this law to small slopes, bound the error, and identify λ. What changes for etching?**

Solution. Since (W − 1)(W + 1) = W² − 1 = s²,

W − 1 = s²/(1 + W).

For small s the denominator tends to 2, so W − 1 tends to s²/2. The error of this replacement is

s²/2 − s²/(1 + W) = s²(W − 1)/[2(1 + W)] = s⁴/[2(1 + W)²],

where the last step used W − 1 = s²/(1 + W) again. Because W ≥ 1, the right side lies between 0 and s⁴/8:

s²/2 − s⁴/8 ≤ W − 1 ≤ s²/2.

Now separate the flat growth by writing h = vt + u. The gradient of vt is zero, so ∇h = ∇u, and

∂u/∂t = v(W − 1) ≈ (v/2)|∇u|².

Comparison with the growth equation gives

λ = v.

The factor 1/2 comes from the square root and is kept outside λ by convention. There is no term linear in the slope, because tilts to the left and right are equivalent. The slope-squared term does distinguish up from down. This is allowed, because the solid is on one side and growth has a direction, but it is not required: part (c) gives a case of directed growth with λ = 0.

For isotropic etching at speed r > 0, the surface moves against the outward normal. Replacing v by −r gives ∂h/∂t = −rW. In a frame descending at r, λ = −r.

The quadratic law overestimates the excess rate v(W − 1). Its error relative to the full excess is

(s²/2)/(W − 1) − 1 = (1 + W)/2 − 1 = (W − 1)/2 ≈ s²/4.

It reaches 10% when W = 1.2, or s = √0.44 = 0.663, a tilt of about 34°.

**(c) Suppose the normal speed depends on tilt. When does the term survive?**

Solution. Let the normal speed be V(θ), a smooth even function of the tilt angle and independent of the direction of tilt. The argument in (a) used the local speed at one point, so it still holds:

∂h/∂t = V(θ)/cos θ, with tan θ = s.

To second order,

V(θ) = V(0) + V''(0)θ²/2, 1/cos θ = 1 + θ²/2, θ² = s².

Multiplying and keeping terms up to s²,

∂h/∂t = V(0) + [V(0) + V''(0)]s²/2.

Therefore

λ = V(0) + V''(0).

Constant speed has V'' = 0 and returns λ = v. A uniform vertical beam whose particles all stick where they land behaves differently. A tilted element intercepts less of the beam per unit area, so V = F cos θ. Then V''(0) = −F and λ = F − F = 0: the beam adds the same vertical thickness everywhere. If an isotropic process and a vertical beam add their rates, λ equals the isotropic rate alone.

Anisotropy can even reverse the sign. For V = v(0.8 + 0.2 cos 4θ), the flat surface still grows at v, but V''(0) = −0.2 × 16v = −3.2v and λ = −2.2v. Outward growth by itself therefore does not fix λ; the dependence of speed on tilt matters as well.

**(d) Return to constant speed and a surface that varies along x alone. Find its shape after a finite thickness H = vt.**

Solution. Let p = ∂u/∂x and use H as the clock. Both laws have the form

∂u/∂H = G(p),

with G = W − 1 for the full law and G = p²/2 for the quadratic law. Differentiating with respect to x,

∂p/∂H = G'(p) ∂p/∂x.

Choose a moving position with dx/dH = −G'(p). Along it,

dp/dH = ∂p/∂H + (dx/dH)∂p/∂x = 0,

so each slope is carried along unchanged. The height on the same path obeys

du/dH = G(p) + p dx/dH = G(p) − pG'(p).

Let the path start at x₀ with height h₀ and slope s₀. For the quadratic law G' = p, and

x = x₀ − Hs₀, u = h₀ − Hs₀²/2.

For the full law G' = p/W, and G − pG' = W − 1 − p²/W = 1/W − 1. With W₀ = √(1 + s₀²),

x = x₀ − Hs₀/W₀, u = h₀ + H/W₀ − H.

Restoring the flat growth gives z = u + H = h₀ + H/W₀. The displacement (−Hs₀/W₀, H/W₀) has length H and lies along the initial normal, as the growth rule requires.

The minus sign in u = h₀ − Hs₀²/2 does not contradict the positive growth term. At fixed x the surface rises at p²/2 per unit H. The moving position travels downhill, which contributes −p², and the sum is −p²/2.

**(e) Apply this to h₀ = a cos kx, of period L = 2π/k. What happens to the valleys, the crests, the mean height and the roughness?**

Solution. Let ε = ak, the steepest initial slope.

*First cusp.* Neighbouring paths meet when dx/dx₀ = 0. For the quadratic law,

dx/dx₀ = 1 − Hh₀'' = 1 + Hak² cos kx₀.

This first vanishes at the valley, where cos kx₀ = −1, at thickness

H_c = 1/(ak²).

For the full law, d(s₀/W₀)/dx₀ = h₀''(1/W₀ − s₀²/W₀³) = h₀''/W₀³, so dx/dx₀ = 1 − Hh₀''/W₀³. At the valley h₀'' has its largest value and W₀ its smallest, so H_c is the same. It is the valley's initial radius of curvature: normals from the valley floor converge there. Beyond H_c the paths cross and the smooth solution ends. The slopes remain bounded by ε, but the curvature diverges, so any curvature-dependent process becomes important at the valley.

*Crests and valleys.* At both, s₀ = 0, so neither x nor u changes. Before the cusp the paths keep their order and their slopes keep their signs, so no new extremum appears. The crest-to-valley height stays 2a.

*Valley width.* Let τ = H/H_c = Hak² and φ = kx₀. In the quadratic law the mid-level u = 0 is reached where

a cos φ = (H/2)ε² sin²φ, or cos φ = (τ/2)(1 − cos²φ).

The root between −1 and 1 is cos φ = [√(1 + τ²) − 1]/τ. Since s₀ = −ε sin φ, the crossing lies at

kx = φ + τ sin φ.

For small τ, φ ≈ π/2 − τ/2, so kx ≈ π/2 + τ/2. The valley width at mid-level is L − 2x ≈ L/2 − τ/k. Valleys narrow and crests broaden.

*Mean height.* Angle brackets denote the average over one period. In the quadratic law d⟨u⟩/dH = ⟨p²⟩/2. With ∂p/∂H = p ∂p/∂x,

d⟨p²⟩/dH = ⟨2p² ∂p/∂x⟩ = (2/3)⟨∂(p³)/∂x⟩ = 0

by periodicity. Thus ⟨p²⟩ keeps its initial value ε²/2, and

⟨u⟩ = Hε²/4.

In the full law d⟨u⟩/dH = ⟨W⟩ − 1. Here d⟨W⟩/dH = ⟨(p/W)² ∂p/∂x⟩, again the average of an x-derivative of a periodic function, hence zero. If S is the initial arc length of one period, then ⟨W⟩ = S/L and ⟨u⟩ = H(S/L − 1).

*Roughness.* In the quadratic law d⟨u²⟩/dH = ⟨up²⟩. Changing variable to x₀, with dx = (1 − Hh₀'')dx₀,

⟨up²⟩ = ⟨(h₀ − Hs₀²/2)s₀²(1 − Hh₀'')⟩₀,

where the subscript marks an average over x₀. The terms h₀s₀² and s₀⁴h₀'' average to zero. Using h₀'' = −k²h₀, the other two give

⟨up²⟩ = Hk²⟨h₀²s₀²⟩₀ − (H/2)⟨s₀⁴⟩₀ = Hε⁴/8 − 3Hε⁴/16 = −Hε⁴/16.

Integration from ⟨u²⟩ = a²/2 gives ⟨u²⟩ = a²/2 − H²ε⁴/32. Subtracting ⟨u⟩² = H²ε⁴/16, the squared rms roughness is

σ² = a²/2 − 3H²ε⁴/32.

The rms roughness falls before the cusp although there is no smoothing term and the crest-to-valley height is constant. The cause is the changed share of high and low ground.

For isotropic etching, turn the picture upside down: −h then obeys the growth law. Crests narrow and form the first cusps, while valleys broaden.

**(f) Bound the accumulated height error of the quadratic law before the cusp.**

Solution. Let D be the quadratic-law height minus the full-law height at the same x and H. Initially D = 0. At a maximum or minimum of D the two slopes are equal; call their common value p. There

∂D/∂H = p²/2 − (W − 1),

which lies between 0 and p⁴/8 by (b). Each slope is carried from the initial profile, so |p| ≤ ε. The largest D cannot grow faster than ε⁴/8, and the smallest D cannot fall. Hence

0 ≤ D ≤ Hε⁴/8.

At fixed k and fixed H/H_c, H varies as 1/a, so the bound varies as a³. Numerically, going from a = 2 nm, H = 250 nm to a = 1 nm, H = 500 nm at a period of 200 nm reduces the largest error by a factor of 7.99, close to the expected 8.

**(g) Evaluate the result for a conformal plasma-deposited silicon dioxide film, and judge the neglected effects.** Take v = 50 nm/min, a = 5 nm, L = 200 nm and H = 100 nm.

Solution. The growth time is 100/50 = 2 min. The ripple has

k = 2π/200 = 0.03142 nm⁻¹, ε = 5 × 0.03142 = 0.157,

a steepest tilt of 8.9°. With λ = 50 nm/min, the peak excess rate is

(50/2) × 0.1571² = 0.617 nm/min.

The full law gives 0.613 nm/min, so the quadratic value is about 0.6% high relative to it. The mean rise beyond 100 nm is

100 × 0.1571²/4 = 0.617 nm,

against 0.614 nm from the full law. The largest profile difference is 0.0075 nm, just inside the bound of 0.0076 nm.

The cusp thickness is 1/(5 × 0.03142²) ≈ 203 nm, reached after 4.05 min, so the film is at τ = 0.49. The crossing kx = φ + τ sin φ gives a valley width of 84.4 nm, down from 100 nm (the small-τ form gives 84.3 nm); the full law gives 84.5 nm. The crest-to-valley height remains 10 nm, while the rms roughness falls from 3.54 to 3.45 nm. The skewness goes from zero, by symmetry of the cosine, to −0.26: broad crests and narrow valleys. The narrowing is a far larger signature than the sub-nanometre mean rise.

These inputs are rough values in the regime of plasma-enhanced deposition. The ripple is large for a film on a polished wafer and is better read as topography inherited from below. Real deposition can break the assumption of equal normal speed. Two causes are estimated here.

First, the ripple hides part of the sky from its own surface. Let Q be the open-sky fraction of the arrival, B = 1 − Q the blocked fraction, and q the sticking probability. Re-emission from the surrounding surface replaces about (1 − q)B, leaving a deficit of about qB. A calculation on the initial ripple, with diffuse arrival and re-emission and the flat growth rate held at 50 nm/min, gives a largest deficit of 0.024 nm/min at q = 0.05. This is 4% of the peak quadratic excess. At q = 1 it is 0.48 nm/min, or 78%. As the valleys narrow the deficit grows: on the shape reached at H = 100 nm it is 0.029 nm/min at q = 0.05 and 0.58 nm/min at q = 1. Constant normal speed is thus a low-sticking approximation, and q = 0.05 is an assumed value, not a property of every plasma oxide. The roughness is more sensitive than the 4% suggests, because shading also slows the valley floor, where the slope excess is zero. Growing the 100 nm film with shading included gives, at q = 0.05, an rms of 3.47 nm, which cancels about a fifth of the fall, and height shifts of up to 0.05 nm, several times the error of the quadratic law. At q = 0.3 the rms rises to 3.56 nm and the crest-to-valley height to 10.2 nm. The valley narrowing is more robust: the width is 84.9 nm at q = 0.05 and 86.5 nm at q = 0.3. At unit sticking the mean excess rise vanishes altogether: every particle stays where it lands, so the incoming flux alone fixes the material added per unit base area, whatever the shape of the ripple.

Second, ions may add directed growth. Suppose that 10% of the flat rate comes from a vertical beam, that each ion adds the same volume at any angle of incidence, and that the total stays at 50 nm/min. Then λ falls to 45 nm/min. Sputtering or an angle-dependent ion yield would change this value, as part (c) shows. The slope-driven excess falls by the same 10%.

Two further effects belong to the other terms of the growth equation. At a crest, smoothing lowers the surface at νak². This equals the peak excess vε²/2 when ν = va/2 = 125 nm²/min. A film with ν near that value cannot be described by the slope-squared term alone. The roughness is affected much earlier: a tenth of it, ν = 12.5 nm²/min, already doubles the rms fall (to 3.37 nm) and lowers the crest-to-valley height to 9.74 nm, while the valley width moves only to 85.2 nm. No actual ν is assumed here.

For noise, a density of about 2.2 g/cm³ gives a volume of 0.0453 nm³ per SiO₂ unit. If units arrive independently, the thickness of a 50 nm × 50 nm patch fluctuates by

√(0.0453 × 100/50²) = 0.043 nm.

This is about 7% of the mean rise and small beside the ripple. It grows inversely with patch width. For a ripple of this height, counting noise is therefore minor over widths of tens of nanometres, but the smooth-surface description does not extend to molecular detail. The values used here are collected in the numerical output.

Computed results

```
Normal growth speed v: 50.0 nm/min
Ripple amplitude a: 5.0 nm
Ripple period L: 200.0 nm
Added thickness H: 100.0 nm
Growth time: 2.00 min
Wavenumber k: 0.03142 1/nm
Steepest initial slope: 0.1571
Steepest initial angle: 8.93 degree
Lambda, constant normal speed: 50.00 nm/min
Peak excess rate, full law: 0.6131 nm/min
Peak excess rate, quadratic law: 0.6169 nm/min
Slope for 10 percent error in excess rate: 0.6633
Angle for 10 percent error: 33.56 degree
Extra mean rise, full law: 0.6140 nm
Extra mean rise, quadratic law: 0.6169 nm
Largest profile difference: 0.00752 nm
Upper bound on profile difference: 0.00761 nm
Error ratio when amplitude halves at fixed H/H_cusp: 7.9882
Cusp thickness: 202.64 nm
Cusp time: 4.053 min
H divided by cusp thickness: 0.4935
Crest-to-valley height after growth: 10.0000 nm
Initial valley width at midheight: 100.00 nm
Final valley width, full law: 84.530 nm
Final valley width, quadratic law: 84.442 nm
Initial rms roughness: 3.5355 nm
Final rms roughness, full law: 3.4549 nm
Final rms roughness, quadratic law: 3.4539 nm
Final skewness, full law: -0.2564
Final skewness, quadratic law: -0.2579
Vertically directed fraction: 0.10
Lambda with directed fraction: 45.00 nm/min
Lambda/v for V=v*(0.8+0.2*cos(4 theta)): -2.200
Radical sticking probability: 0.05
Largest rate deficit at this sticking: 0.0243 nm/min
Largest rate deficit at unit sticking: 0.4826 nm/min
Deficit/peak quadratic excess, this sticking: 0.0394
Deficit/peak quadratic excess, unit sticking: 0.7824
Silicon dioxide density, rough: 2.2 g/cm3
Silicon dioxide formula-unit volume: 0.0453 nm3
Noise patch width: 50.0 nm
Counting noise in patch thickness: 0.0426 nm
Smoothing coefficient matching peak excess: 125.0 nm2/min
```
